# Why a Parallel Zeeman Gradient Leaves Pauli Spin Blockade in Place: a numerical check

```python
"""Pauli spin blockade in a double dot with a Zeeman gradient.
Result under test: a field difference parallel to the mean field mixes T0 with
the singlet but leaves T+ and T- dark, so the steady current is zero.
A perpendicular difference leaves one dark state; an oblique one leaves none.
Cycle: (0,1) -> (1,1) -> singlet (0,2) -> (0,1), unpolarised leads.
Units: energy ueV, time ns, field mT. Symbols:
  t_c      tunnel coupling        e02      energy of S(0,2) above (1,1)
  gam_l    total loading rate     gam_r    total emptying rate
  b_left, b_right  field vectors in the two dots
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import expit

hbar = const.hbar / const.e * 1e6 * 1e9             # ueV ns
mu_b = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3  # ueV/mT
k_b = const.k / const.e * 1e6                     # ueV/K
pa_per_rate = const.e * 1e9 * 1e12                # pA per (electron/ns)

# Round illustrative parameters. The charge costs imply a charging energy of
# about 1 meV; few-electron silicon MOS dots have several meV or more, which
# makes cotunnelling weaker.
g_factor = 2.0
b_mean = 200.0
db_par = 10.0
t_c = 1.0
gam_l = 1.0
gam_r = 1.0
temperature = 0.1
valley = 500.0        # (0,2) triplet above (0,2) singlet
charge_cost = 500.0   # cost of adding or removing an electron in (1,1)
relax_rate = 1e-8     # downward spin relaxation of one spin, 1/ns
db_stray = 1.0        # stray transverse difference
db_nuclear = 0.05     # rough nuclear field difference in natural silicon
gmu = g_factor * mu_b

# Fermion operators for modes L-up, L-down, R-up, R-down
lower = np.array([[0, 1], [0, 0]], complex)
parity = np.diag([1, -1]).astype(complex)


def annihilator(mode):
    out = np.eye(1, dtype=complex)
    for k in range(4):
        factor = parity if k < mode else lower if k == mode else np.eye(2)
        out = np.kron(out, factor)
    return out


lu, ld, ru, rd = [annihilator(k) for k in range(4)]


def dag(a):
    return a.conj().T


vacuum = np.zeros(16, complex)
vacuum[0] = 1
basis = np.array([dag(ru) @ vacuum, dag(rd) @ vacuum,
                  dag(lu) @ dag(ru) @ vacuum, dag(lu) @ dag(rd) @ vacuum,
                  dag(ld) @ dag(ru) @ vacuum, dag(ld) @ dag(rd) @ vacuum,
                  dag(ru) @ dag(rd) @ vacuum]).T


def project(a):
    return dag(basis) @ a @ basis


def spin_vector(up, down):
    flip = dag(up) @ down
    return [project(0.5 * (flip + dag(flip))),
            project(-0.5j * (flip - dag(flip))),
            project(0.5 * (dag(up) @ up - dag(down) @ down))]


spin_l, spin_r = spin_vector(lu, ld), spin_vector(ru, rd)
hop = dag(lu) @ ru + dag(ld) @ rd
hop = project(hop + dag(hop))
double_r = project(dag(ru) @ ru @ dag(rd) @ rd)
load_ops = [np.sqrt(gam_l / 2) * project(dag(a)) for a in (lu, ld)]
exit_ops = [np.sqrt(gam_r / 2) * project(a) for a in (ru, rd)]
eye7 = np.eye(7)


def hamiltonian(mean, diff, e02=0.0):
    mean, diff = np.array(mean, float), np.array(diff, float)
    b_left, b_right = mean + diff / 2, mean - diff / 2
    h = t_c * hop + e02 * double_r
    for k in range(3):
        h = h + gmu * (b_left[k] * spin_l[k] + b_right[k] * spin_r[k])
    return h


def jump_super(ops):
    return sum(np.kron(a, a.conj()) for a in ops)


exit_super = jump_super(exit_ops)


def liouvillian(h, extra=()):
    ops = load_ops + exit_ops + list(extra)
    loss = sum(dag(a) @ a for a in ops)
    k = -1j * h / hbar - loss / 2
    return np.kron(k, eye7) + np.kron(eye7, k.conj()) + jump_super(ops)


def integrated(liou, rho, observable, time):
    """Time integral of Tr(observable rho) from 0 to time."""
    m = np.zeros((50, 50), complex)
    m[:49, :49] = liou
    m[49, :49] = observable.T.reshape(-1)
    start = np.append(rho.reshape(-1), 0)
    return (expm(m * time) @ start)[49].real


def steady_rate(liou):
    a = liou.copy()
    a[0] = eye7.reshape(-1)
    rhs = np.zeros(49, complex)
    rhs[0] = 1
    rho = np.linalg.solve(a, rhs).reshape(7, 7)
    return gam_r * rho[6, 6].real


def dark_count(h):
    """States of the two-electron sector that never decay."""
    h_eff = h[2:, 2:].astype(complex).copy()
    h_eff[4, 4] -= 0.5j * hbar * gam_r
    return int(np.sum(np.abs(np.linalg.eigvals(h_eff).imag) < 1e-9))


# Matrix elements from the Fock-space Hamiltonian
singlet = np.array([0, 0, 0, 1, -1, 0, 0]) / np.sqrt(2)
trip0 = np.array([0, 0, 0, 1, 1, 0, 0]) / np.sqrt(2)
h_par = hamiltonian([0, 0, b_mean], [0, 0, db_par])
h_perp = hamiltonian([0, 0, b_mean], [db_par, 0, 0])
delta = gmu * db_par
e_z = gmu * b_mean
st0 = (singlet @ h_par @ trip0).real
stp = abs(singlet @ h_perp @ eye7[2])
stm = abs(singlet @ h_perp @ eye7[5])
assert np.isclose(st0, delta / 2)
assert np.allclose([stp, stm], delta / (2 * np.sqrt(2)))
assert np.isclose(abs(singlet @ h_par @ eye7[6]), np.sqrt(2) * t_c)
assert abs(singlet @ h_perp @ trip0) < 1e-12
for k in (2, 5):   # T+ and T- are eigenstates in the parallel gradient
    image = h_par @ eye7[k]
    assert np.allclose(image, image[k] * eye7[k])

# Dark states and mean transferred charge for five field geometries
empty = np.diag([0.5, 0.5, 0, 0, 0, 0, 0]).astype(complex)
exit_obs = gam_r * double_r
cases = [("no difference", [0, 0, 10], [0, 0, 0], 3),
         ("parallel", [0, 0, 10], [0, 0, 10], 2),
         ("perpendicular", [0, 0, 10], [10, 0, 0], 1),
         ("zero mean field", [0, 0, 0], [6, 0, 8], 2),
         ("oblique", [0, 0, 10], [10, 0, 10], 0)]
geometry = []
for name, mean, diff, expected in cases:
    h = hamiltonian(mean, diff)
    n_dark = dark_count(h)
    assert n_dark == expected, (name, n_dark)
    if n_dark:
        charge = integrated(liouvillian(h), empty, exit_obs, 1e5)
        assert abs(charge - (4 - n_dark) / n_dark) < 1e-5, (name, charge)
    else:
        charge = None
        assert steady_rate(liouvillian(h)) > 1e-4
    geometry.append((name, n_dark, charge))

# Example with the parallel gradient: charge, statistics, decay of current
liou_par = liouvillian(h_par)
charge_par = integrated(liou_par, empty, exit_obs, 2e4)
assert abs(charge_par - 1) < 1e-5


def generating(z):
    rho = expm((liou_par + (z - 1) * exit_super) * 2e4) @ empty.reshape(-1)
    return np.trace(rho.reshape(7, 7)).real


prob_none = generating(0.0)
for z in (0.0, 0.5, 0.8):
    assert abs(generating(z) - 0.5 / (1 - 0.5 * z)) < 1e-5
times = [5.0, 50.0, 200.0]
pulse = []
for time in times:
    rho = (expm(liou_par * time) @ empty.reshape(-1)).reshape(7, 7)
    pulse.append(gam_r * rho[6, 6].real * pa_per_rate)
assert pulse[-1] < 1e-3 * max(pulse)


# Mean clearing time of an antiparallel pair
def clear_formula(diff, e02=0.0):
    d = gmu * diff
    return (1 + d**2 / (4 * t_c**2) + 4 * t_c**2 / d**2
            + (4 * e02**2 + (hbar * gam_r)**2) / (4 * t_c**2)) / gam_r


def clear_numeric(diff, e02=0.0):
    h = hamiltonian([0, 0, b_mean], [0, 0, diff], e02)
    anti = np.diag([0, 0, 0, 0.5, 0.5, 0, 0]).astype(complex)
    return integrated(liouvillian(h) - exit_super, anti, eye7, 2e4)


for diff, e02 in ((db_par, 0.0), (db_par, 3.0), (3.0, -1.0), (40.0, 0.5)):
    assert np.isclose(clear_numeric(diff, e02), clear_formula(diff, e02),
                      rtol=1e-5)
tau = clear_numeric(db_par)
best_diff = 2 * t_c / gmu
tau_best = clear_numeric(best_diff)
assert tau_best < min(clear_numeric(0.9 * best_diff),
                      clear_numeric(1.1 * best_diff))


# Slow escape from the polarised triplets
def slow_rate(w_plus, w_minus):
    return 4 * w_plus * w_minus / (w_plus + w_minus)


def transverse_escape(mean, d_par, d_perp, e02=0.0):
    c = gmu * d_perp / (2 * np.sqrt(2))
    rates = []
    for energy in (gmu * mean, -gmu * mean):
        green = 1 / (energy - (gmu * d_par / 2)**2 / energy
                     - 2 * t_c**2 / (energy - e02 + 0.5j * hbar * gam_r))
        rates.append(-2 * c**2 * green.imag / hbar)
    return rates


oblique_200 = hamiltonian([0, 0, b_mean], [db_par, 0, db_par])
rate_flat = steady_rate(liouvillian(oblique_200))
w_flat = transverse_escape(b_mean, db_par, db_par)
assert np.isclose(rate_flat, slow_rate(*w_flat), rtol=0.02)
oblique_res = hamiltonian([0, 0, b_mean], [db_par, 0, db_par], e_z)
rate_res = steady_rate(liouvillian(oblique_res))
w_res = transverse_escape(b_mean, db_par, db_par, e_z)
assert np.isclose(rate_res, slow_rate(*w_res), rtol=0.02)
assert w_res[0] > 100 * w_res[1] and rate_res < rate_flat
oblique = []
for mean in (200.0, 50.0, 10.0):
    h = hamiltonian([0, 0, mean], [db_par, 0, db_par])
    oblique.append((mean, steady_rate(liouvillian(h)) * pa_per_rate))

# Spin-flip cotunnelling of each dot with its own lead
kt = k_b * temperature


def thermal_window(gain):
    """Lead phase space when the spin gains the energy `gain`."""
    return gain / np.expm1(gain / kt)


for gain in (e_z, -e_z):
    value = quad(lambda x: expit(-x / kt) * expit((x - gain) / kt),
                 -40 * kt - e_z, 40 * kt + e_z, points=[0, gain], limit=200)[0]
    assert np.isclose(value, thermal_window(gain), rtol=1e-6)


def cotunnel(gain):
    total = 0.0
    for gamma in (gam_l, gam_r):
        amplitude = hbar * gamma / 2 * (2 / charge_cost)
        total += amplitude**2 * thermal_window(gain) / (2 * np.pi * hbar)
    return total


cot_down, cot_up = cotunnel(-e_z), cotunnel(e_z)
flips = []
for spin in (spin_l, spin_r):
    raise_op = spin[0] + 1j * spin[1]
    flips += [np.sqrt(cot_down / 2) * dag(raise_op),
              np.sqrt(cot_up / 2) * raise_op]
rate_cot = steady_rate(liouvillian(h_par, flips))
assert np.isclose(rate_cot, slow_rate(cot_down, cot_up), rtol=0.01)

# Virtual passage of T+ or T- through the (0,2) triplet, for a right lead low
# enough to leave the remaining electron in either valley. That needs a cost of
# adding an electron to the right dot above charge_cost; at charge_cost itself
# only the lower valley is open and the rate is about half.
virtual = np.linalg.eigvals(np.array(
    [[0, t_c], [t_c, valley - 0.5j * hbar * gam_r]]))
w_valley = -2 * virtual[np.argmin(abs(virtual))].imag / hbar
assert np.isclose(w_valley, gam_r * (t_c / valley)**2, rtol=1e-3)

w_stray = transverse_escape(b_mean, db_par, db_stray)
w_nuc = transverse_escape(b_mean, db_par, db_nuclear)
relax_up = relax_rate * np.exp(-e_z / kt)
# Partial sums: they omit the leak through (1,2) by way of a virtual (2,1) state
# and the interference between escape paths. These can put the current anywhere
# between roughly 1 and 6 fA.
w_plus = cot_down + w_valley + w_stray[0] + w_nuc[0] + 2 * relax_rate
w_minus = cot_up + w_valley + w_stray[1] + w_nuc[1] + 2 * relax_up
leak = slow_rate(w_plus, w_minus) * pa_per_rate
open_current = pa_per_rate / (1 / gam_l + tau)
assert leak < 1e-2 * open_current

print(f"g factor: {g_factor:.1f}; mean field: {b_mean:.0f} mT")
print(f"parallel field difference: {db_par:.0f} mT")
print(f"tunnel coupling: {t_c:.1f} ueV; S(0,2) offset: 0 ueV")
print(f"loading, emptying rates: {gam_l:.1f}, {gam_r:.1f} per ns")
print(f"hbar*emptying rate: {hbar * gam_r:.4f} ueV")
print(f"temperature: {temperature * 1e3:.0f} mK; kT: {kt:.3f} ueV")
print(f"Zeeman energy: {e_z:.3f} ueV")
print(f"Zeeman difference Delta: {delta:.4f} ueV")
print(f"S-T0 element, parallel: {st0:.4f} ueV")
print(f"S-T+ element, same difference transverse: {stp:.4f} ueV")
print("Geometry (10 mT scale): dark states, mean electrons passed")
for name, n_dark, charge in geometry:
    text = "unlimited" if charge is None else f"{charge:.4f}"
    print(f"  {name}: {n_dark}, {text}")
print(f"example, mean electrons before freezing: {charge_par:.4f}")
print(f"example, probability that none passes: {prob_none:.4f}")
for time, current in zip(times, pulse):
    print(f"  mean current at {time:.0f} ns: {current:.3g} pA")
print(f"clearing time of antiparallel pair: {tau:.3f} ns")
print(f"clearing time at 1 mT difference: {clear_numeric(1.0):.1f} ns")
print(f"fastest clearing: {tau_best:.3f} ns at {best_diff:.2f} mT")
print(f"current if every load cleared so: {open_current:.2f} pA")
print("Oblique difference, 10 mT along and 10 mT across:")
for mean, current in oblique:
    print(f"  mean field {mean:.0f} mT: {current:.3g} pA")
print(f"  200 mT escape T+, T-: {w_flat[0]*1e9:.0f}, {w_flat[1]*1e9:.0f} per s")
print(f"  S(0,2) resonant with T+: {rate_res * pa_per_rate:.3g} pA")
print(f"  then escape T+: {w_res[0]*1e9:.3g} per s")
print(f"  then escape T-: {w_res[1]*1e9:.3g} per s")
print("Some effects left out of the ideal model (example):")
print(f"  charge cost: {charge_cost:.0f} ueV; valley: {valley:.0f} ueV")
print(f"  cotunnelling from T+: {cot_down * 1e9:.0f} per s")
print(f"  cotunnelling from T-: {cot_up * 1e9:.0f} per s")
print(f"  cotunnelling current alone: {rate_cot*pa_per_rate*1e3:.3f} fA")
print(f"  escape through (0,2) triplet, low right lead: {w_valley * 1e9:.0f} per s")
print(f"  stray transverse {db_stray:.0f} mT, T+: {w_stray[0]*1e9:.1f} per s")
print(f"  nuclear {db_nuclear:.2f} mT, T+: {w_nuc[0] * 1e9:.3f} per s")
print(f"  relaxation per spin down: {relax_rate * 1e9:.0f} per s")
print(f"  relaxation per spin up: {relax_up * 1e9:.2f} per s")
print(f"  thermal factor exp(-cost/kT): {np.exp(-charge_cost / kt):.1e}")
print(f"  sum of these escapes, T+: {w_plus * 1e9:.0f} per s")
print(f"  sum of these escapes, T-: {w_minus * 1e9:.0f} per s")
print(f"  leakage current from these sums: {leak * 1e3:.2f} fA")
print(f"  leakage / cleared current: {leak / open_current:.2e}")
print("verified")
```

Running it gives:

```
g factor: 2.0; mean field: 200 mT
parallel field difference: 10 mT
tunnel coupling: 1.0 ueV; S(0,2) offset: 0 ueV
loading, emptying rates: 1.0, 1.0 per ns
hbar*emptying rate: 0.6582 ueV
temperature: 100 mK; kT: 8.617 ueV
Zeeman energy: 23.154 ueV
Zeeman difference Delta: 1.1577 ueV
S-T0 element, parallel: 0.5788 ueV
S-T+ element, same difference transverse: 0.4093 ueV
Geometry (10 mT scale): dark states, mean electrons passed
  no difference: 3, 0.3333
  parallel: 2, 1.0000
  perpendicular: 1, 3.0000
  zero mean field: 2, 1.0000
  oblique: 0, unlimited
example, mean electrons before freezing: 1.0000
example, probability that none passes: 0.5000
  mean current at 5 ns: 11.9 pA
  mean current at 50 ns: 0.156 pA
  mean current at 200 ns: 3.15e-07 pA
clearing time of antiparallel pair: 4.428 ns
clearing time at 1 mT difference: 299.6 ns
fastest clearing: 3.108 ns at 17.28 mT
current if every load cleared so: 29.52 pA
Oblique difference, 10 mT along and 10 mT across:
  mean field 200 mT: 0.000376 pA
  mean field 50 mT: 0.107 pA
  mean field 10 mT: 22.6 pA
  200 mT escape T+, T-: 1176, 1176 per s
  S(0,2) resonant with T+: 0.000187 pA
  then escape T+: 5.4e+06 per s
  then escape T-: 293 per s
Some effects left out of the ideal model (example):
  charge cost: 500 ueV; valley: 500 ueV
  cotunnelling from T+: 20822 per s
  cotunnelling from T-: 1418 per s
  cotunnelling current alone: 0.851 fA
  escape through (0,2) triplet, low right lead: 4000 per s
  stray transverse 1 mT, T+: 11.8 per s
  nuclear 0.05 mT, T+: 0.029 per s
  relaxation per spin down: 10 per s
  relaxation per spin up: 0.68 per s
  thermal factor exp(-cost/kT): 6.3e-26
  sum of these escapes, T+: 24854 per s
  sum of these escapes, T-: 5431 per s
  leakage current from these sums: 2.86 fA
  leakage / cleared current: 9.68e-05
verified
```
